# Splitting and Russian roulette for hot-electron tails: bias, variance and cost

An unweighted Monte Carlo run spends its effort where the electrons are. In the silicon-like example treated below, 35,505 electron histories containing 8.9 million simulated events gave only 250 histories found above 3.1 eV, roughly the barrier from silicon into SiO2. The population above that energy came out with a relative standard error of 9.5 %, and the population above 4 eV with one of 44 %. Splitting electrons that gain energy, and thinning them out again when they lose it, moves the effort into the tail. It can also corrupt the answer if the weights are handled wrongly, and it can waste effort if the wanted quantity is not in the tail. Both questions can be settled by calculation.

## The transport problem

Electrons enter a uniform-field region with a thermal energy distribution at 300 K and isotropic directions. Each leaves at constant rate \(1/\tau\), whatever its energy. Let \(z\) point along the force on the electron. The band is parabolic, and the wave vector is scaled so that \(E=k^2\), with \(E\) in eV. Since momentum is \(\sqrt{2m}\) times the square root of energy, \(d\mathbf p/dt=q\mathbf F\) gives
\[
\frac{dk_z}{dt}=a,\qquad a=F\sqrt{\frac{q}{2m}},
\]
where one factor \(\sqrt q\) has been used to pass from joules to eV. For \(F=0.3\) MV/cm and \(m=0.6\,m_0\), \(a=0.01149\ \sqrt{\text{eV}}\)/fs.

Every collision makes the direction isotropic. With energies in eV, phonon energy \(\varepsilon=0.06\), gap \(E_g=1.1\) and phonon occupation \(N\), the rates are
\[
\Gamma_{\rm em}=A(N+1)\sqrt{E-\varepsilon},\quad
\Gamma_{\rm ab}=AN\sqrt{E+\varepsilon},
\]
\[
\Gamma_{\rm el}=B\sqrt E,\quad \Gamma_{\rm ii}=C(E-E_g)^4 .
\]
Emission requires \(E>\varepsilon\) and impact ionization requires \(E>E_g\). The couplings are \(A=0.08\), \(B=0.02\) and \(C=2\times10^{-4}\) per fs. Above 4 eV the rates keep their 4 eV values; letting them rise further would lower the population above 4 eV by about 20 % and that above 3.1 eV by about 1 %. An ionizing electron continues with energy \((E-E_g)/3\); the secondary electron is not followed.

The quantity sought is
\[
P(E_b)=\frac{\text{mean time one electron spends above }E_b}{\tau}.
\]
If electrons are injected at rate \(J\), the steady population is \(J\tau\) and the population above \(E_b\) is \(J\) times the mean time spent there. Thus \(P\) is the steady fraction above \(E_b\). Its denominator is known, so no ratio of two random numbers has to be formed.

## Counting events instead of measuring time

Let \(\Gamma\) be the sum of the four rates. Each of them rises with energy up to the cap, so the largest value \(\Gamma_{\max}\) is reached at 4 eV. Events are generated at the constant rate \(G=\Gamma_{\max}+1/\tau\). At each event the electron leaves with probability \(1/(G\tau)\), suffers collision \(j\) with probability \(\Gamma_j(E)/G\), and otherwise continues unchanged. Multiplying by \(G\) recovers the rates \(1/\tau\) and \(\Gamma_j(E)\).

For a flight of random duration \(T\) with density \(Ge^{-Gt}\), and any function \(h\) of time along the trajectory,
\[
\left\langle\int_0^T h\,dt\right\rangle=\int_0^\infty h(t)e^{-Gt}dt
=\frac1G\int_0^\infty h(t)\,Ge^{-Gt}dt=\frac{\langle h(T)\rangle}{G}.
\]
The first equality holds because the flight is still running at \(t\) with probability \(e^{-Gt}\). Time above \(E_b\) can therefore be scored by counting flight ends. With particle weights \(w\), the score of one history is
\[
X=\frac1{G\tau}\sum_{\text{flight ends}}w\,\mathbf 1[E>E_b].
\]
A history comprises one injected electron and all its copies. Without weighting, the number of events is geometric with mean \(G\tau=248.8\) for \(\tau=1\) ps.

## The algorithm

Choose a target weight \(W(E)\), with \(0<W_{\min}\le W\le1\), before the run. Start each history with one particle of weight 1, at an energy where \(W=1\). Then repeat until the history is extinct:

1. Fly each particle for an exponential time of mean \(1/G\) and add its score.
2. Remove it, scatter it, or leave it unchanged.
3. If it survives, form \(r=w/W(E)\) at its new energy.
   - If \(r\ge2\), make \(n=\lfloor r\rfloor\) copies of weight \(w/n\).
   - If \(r<0.6\), keep it with probability \(r\) and give it weight \(W\); otherwise delete it.
   - In between, do nothing.

The gap between 0.6 and 2 lets small energy changes pass without splitting or deletion. In this example one flight changes the energy by about 0.12 eV (root mean square), which is not small against the gap, about 0.4 eV wide in energy: between 1 and 4 eV about one event in five still ends in a split or a roulette.

Splitting preserves weight identically, since \(n(w/n)=w\). Roulette preserves it on average, since \(rW=w\). The variance that roulette adds to the weight is
\[
rW^2-w^2=wW-w^2=w(W-w).
\]
For \(w=0.3\) and \(W=1\) this is 0.21; repeated sampling gave mean 0.3010 and variance 0.2104.

## Why the expectation is unchanged

Let \(V(x)\) be the expected future score of a particle of unit weight in state \(x\), without control. If \(x'\) is the state at the end of the next flight and \(x''\) the state after the event,
\[
V(x)=\left\langle\frac{\mathbf 1[E(x')>E_b]}{G\tau}+V(x'')\right\rangle,
\]
with \(V=0\) after removal. Let \(S_m\) be the score accumulated in the first \(m\) rounds, and define
\[
M_m=S_m+\sum_i w_iV(x_i),
\]
summed over living particles. In the next flight and event, the equation for \(V\) shows that the expected new score plus the expected new \(wV\) equals the old \(wV\). Control then leaves the expectation of \(wV\) unchanged, because all copies sit at the same \(x\) and their expected total weight is \(w\). Hence \(\langle M_{m+1}\mid\text{past}\rangle=M_m\), and
\[
P=\langle M_0\rangle=\langle S_m\rangle+\Big\langle\sum_iw_iV(x_i)\Big\rangle_m .
\]

It remains to dispose of the last term. A living particle has \(G\tau\) expected future events, each scoring at most \(1/(G\tau)\), so \(V\le1\). The expected total weight after \(m\) rounds is \((1-1/G\tau)^m\), because removal has the same probability at every event. The last term is therefore at most \((1-1/G\tau)^m\), which tends to zero. As \(S_m\) never decreases, its limit \(X\) has expectation \(P\).

The expected cost is also finite. After control every weight is at least \(0.6W_{\min}\), so the expected particle number in round \(m\) is at most \((1-1/G\tau)^m/(0.6W_{\min})\). Summed over rounds this gives at most \(G\tau/(0.6W_{\min})\) events per history.

The proof shows where an error would enter. If roulette survivors kept their old weight, the expected weight would be \(rw\) instead of \(w\). With this fault introduced deliberately, the total population, which should be 1, came out as \(0.399\pm0.007\).

## Where the variance comes from

The increments of \(M_m\) have zero mean given the past, so different rounds are uncorrelated. Within a round, particles move independently once their states are given, and their variances add. Let \(\nu(x)\) be the variance of the bracket in the equation for \(V\). Then
\[
\operatorname{Var}X=\operatorname{Var}V(x_0)+
\Big\langle\sum w^2\nu(x)\Big\rangle+
\Big\langle\sum_{\rm roulette}w(W-w)V^2\Big\rangle .
\]
The first sum runs over all flights, the second over all particles submitted to roulette. Splitting has no term of its own.

Here no weight exceeds 1, so \(w^2\nu\le w\nu\). By the argument of the preceding section \(\langle\sum w\nu\rangle\) equals its unweighted value. Splitting thus cannot raise the variance per history in this scheme; any excess over the unweighted variance comes from roulette. Roulette is cheap when \(V\) is small at the energies where it acts, as for a rare tail seen from the bulk. It is costly when \(V\) is large there. Cheap is meant against the unweighted variance: at 3.1 eV the roulette term is about 0.5 % of it, but still about 30 % of the much smaller weighted variance.

The total population is the extreme case, with \(V=1\) for every living particle. Multiplying the squared standard errors by the numbers of histories gives
\[
0.0053^2\times35505\approx1.0,\qquad 0.0159^2\times6704\approx1.7 .
\]
The unweighted value is that of a geometric lifetime, \(1-1/(G\tau)\). The excess of 0.7 is a net figure: splitting lowers the flight term from 1.0 to about 0.8, and roulette adds about 0.9.

## Comparing at equal cost

If one history has variance \(\sigma^2\) and mean cost \(c\), a budget \(C\) buys \(C/c\) histories and the mean has variance \(\sigma^2c/C\). The gain of the weighted method (subscript w) over the plain one (subscript p) is
\[
g=\frac{\sigma_{\rm p}^2c_{\rm p}}{\sigma_{\rm w}^2c_{\rm w}} .
\]
Errors must be computed between histories. Copies share an ancestor, so their scores are not independent samples.

The variances are themselves estimates. For \(n\) histories, \(s^2\) is nearly the average of \((X-\langle X\rangle)^2\), whose variance is \((\mu_4-\sigma^4)/n\), with \(\mu_4\) the fourth central moment. The squared relative error of \(s^2\) is therefore \((\mu_4/\sigma^4-1)/n\). Adding this for the two independent runs gives the squared relative error of \(g\), to first order and with the mean costs treated as known.

The number of weighted histories was fixed by a separate pilot run. Stopping when the result looks good would make the sample size depend on the scores, and the proof does not cover that.

## Choosing the target weight

A reasonable aim is to spread the simulated particles evenly over energy, which requires \(W\) to fall like the electron density \(f(E)\). This is a practical rule, not the minimum of the variance formula. An error in \(W\) does not bias the result, but it does change the cost, and a guide that falls too steeply is expensive: with \(W^{1.3}\) in place of the \(W\) derived below, a history takes some 11,000 events instead of 1,300 and the gain at 3.1 eV drops to roughly 2.

At energies well above the thermal range, treat the energy as a diffusing variable. The field supplies power \(2ak_z=2a\sqrt E\,\mu\), where \(\mu\) is the direction cosine. Its correlation decays as \(e^{-\Gamma t}\), because each collision erases direction, and \(\langle\mu^2\rangle=1/3\). Integrating the correlation over time and adding the phonon steps gives
\[
D=\frac{4a^2E}{3\Gamma}+\frac{\varepsilon^2}{2}(\Gamma_{\rm em}+\Gamma_{\rm ab}),\qquad
L=\varepsilon(\Gamma_{\rm em}-\Gamma_{\rm ab}),
\]
for the diffusion coefficient and the net loss rate. Removal and ionization take electrons out of the tail at rate \(\kappa=1/\tau+\Gamma_{\rm ii}\). To leading order the upward flux is \(-Df'-Lf\), so a steady state requires
\[
Df''+Lf'-\kappa f=0 .
\]
Terms with derivatives of \(D\), \(L\) or the density of states have been dropped. With \(f'=-sf\) they are smaller than \(Df''\) and \(Lf'\) by about \(1/(sE)\), but not smaller than \(\kappa f\): the density-of-states term is a little over twice \(\kappa f\) at 1 eV and 0.4 of it at 3 eV. Then \(Ds^2-Ls-\kappa=0\), and the decaying solution is
\[
s=\frac{L+\sqrt{L^2+4D\kappa}}{2D},\qquad
W(E)=\exp\left(-\int_{0.6}^{E}s\,dE'\right).
\]
Below 0.6 eV, \(W=1\); above 4 eV it stays constant.

A limiting case shows the scale. For \(\kappa\to0\) and \(\varepsilon\ll E<4\) eV, both \(D\) and \(L\) are proportional to \(\sqrt E\), and \(1/s=D/L\) becomes
\[
\theta=\frac{4a^2}{3\varepsilon A[A(2N+1)+B]}+\frac{\varepsilon(2N+1)}2 .
\]
With \(N\approx0.109\) at 300 K this is \(0.312+0.037\approx0.35\) eV. Between 2 and 3.1 eV the logarithm of \(f\) would fall by \(1.1/0.35\approx3.1\) at this order; the transport equation without ionization and with a very long dwell gives about 2.7. The full guide gives 3.39, removal and ionization both steepening the tail. The logarithm of \(P\) itself falls by 3.35. Since \(P\) is an integral over \(f\), it is not the quantity the guide imitates. The logarithm of \(f\) itself falls by about 3.17, so the guide is too steep by about 0.22. The dropped terms do not account for this: with all of them restored the diffusion equation still gives a fall of about 3.36, so the excess belongs to the diffusion approximation itself.

## An independent reference

Isotropic scattering allows a calculation without random numbers. Let \(u(E)\) be the expected future time above \(E_b\) just after a real collision. Along a flight starting with direction cosine \(\mu\), let \(Q(t)\) be the probability that neither a real collision nor removal has yet occurred:
\[
Q(t)=\exp\left(-\int_0^t[\Gamma(E(t'))+1/\tau]\,dt'\right).
\]
Then
\[
u(E)=\frac12\int_{-1}^{1}d\mu\int_0^\infty dt\,Q(t)\Big[\mathbf 1[E(t)>E_b]+\sum_j\Gamma_j(E(t))\,u(E_j')\Big],
\]
where \(E_j'\) is the energy after collision \(j\). The first term is time spent above \(E_b\) in this flight; the second hands over to the next one. On an energy grid this is a linear system. Averaging \(u\) over the injected distribution and dividing by \(\tau\) gives \(P\).

Halving the energy and time steps, with more direction nodes, changed the tail fractions by at most 0.8 %. The energy supplied by field and injection, divided by that lost to scattering and carried out by departing electrons, was 1.000008. Neither check concerns the physical adequacy of the model.

## Reading the results

The weighted run used 6,704 histories and 8.83 million events; the unweighted run used 35,505 histories and 8.87 million. In the table, \(g\) is the gain at equal event count.

| \(E_b\) (eV) | Reference | Weighted | Unweighted | \(g\) |
|---|---|---|---|---|
| 0.5 | 0.369 | 0.373 ± 0.007 | 0.371 ± 0.003 | 0.11 |
| 2.0 | 7.68e-3 | 7.92e-3 ± 0.20e-3 | 7.55e-3 ± 0.19e-3 | 0.91 |
| 3.1 | 2.71e-4 | 2.78e-4 ± 0.08e-4 | 2.8e-4 ± 0.3e-4 | 12 |
| 4.0 | 1.12e-5 | 1.18e-5 ± 0.04e-5 | 1.0e-5 ± 0.4e-5 | 140 |

The weighted tails passed the test of agreeing with the reference within four standard errors plus the grid difference. The largest deviation in the table, at 4 eV, is 1.7 standard errors.

At 3.1 eV the errors are \(7.8\times10^{-6}\) and \(2.7\times10^{-5}\), and \((27/7.8)^2\approx12\), with an uncertainty of 2. A weighted event took 273 ns of processor time against 162 ns, so the gain by time is \(12.1\times162/273\approx7.2\). At 4 eV the gain is uncertain by about 100; that figure suggests a large advantage but does not measure it.

The source of the gain can be read from the hits. Suppose a fraction \(p\) of \(n\) histories score, with mean \(y\) and relative spread \(c\) among those that do. Then \(\langle X\rangle=py\) and \(\langle X^2\rangle=py^2(1+c^2)\), so the squared relative error of the mean is
\[
\frac1n\left[\frac{1+c^2}{p}-1\right].
\]
Unweighted, \(np=250\) and the error is 9.5 %, which gives \(1+c^2\approx2.3\). Weighted, \(np=2408\) and the error is 2.8 %, which gives nearly the same value, about 2.2. The spread among scoring histories is nearly the same; the improvement comes from the larger number that score.

In the bulk the method loses. A weighted history costs \(8832986/6704\approx1318\) events, 5.3 times the plain cost. Even with equal variance per history the gain would be 0.19, and roulette noise lowers it to 0.11 at 0.5 eV. At equal event count, break-even for this \(W\) lies near 2 eV; by processor time it lies higher.

Replacing \(W\) by \(\sqrt W\), a much weaker splitting, gave \((2.9\pm0.2)\times10^{-4}\) at 3.1 eV with a gain of 11. Both gains refer to the same unweighted run, so its error cancels in their ratio, \(12.1/11.0\approx1.1\). The variance of the \(\sqrt W\) run, from only 4,000 histories, is itself uncertain by about 12 %, so this ratio does not distinguish 1.0 from 1.3. It shows that the weaker splitting keeps most of the gain at 3.1 eV; it says nothing about higher energies.

## What the example says about a device

The field is of the order found near the drain of a silicon transistor, and the computed drift velocity, \(1.03\times10^7\) cm/s, is close to the rough saturation value for silicon. That agreement depends on the chosen mass: \(0.6\,m_0\) is a model value, not silicon's band-edge mass. With a parabolic \(0.26\,m_0\) and the same rates the velocity is \(1.7\times10^7\) cm/s and the population above 3.1 eV is about 46 times larger. The absolute tail is nevertheless not a prediction. Replacing the parabolic velocity law by a non-parabolic one (0.32 \(m_0\), 0.5 eV\(^{-1}\)), with the rates held fixed, multiplies the population above 3.1 eV by 0.004. This is a net figure: the lighter mass alone raises it about 23-fold, and the non-parabolicity then lowers it by a factor of about 6,000. A field 10 % higher multiplies it by 3.1.

The constant departure rate also sets no limit on the voltage. The mean potential drop in one dwell is 3.1 V, and just 12 % of the population above 3.1 eV belongs to electrons that have fallen through less than 5 V. Logic transistors working near 1 V are far outside this regime: the field alone cannot lift a cold electron to 3.1 eV there. Electron–electron scattering, which can pass energy to a few electrons, is neglected and has not been sized.

Some other changes are smaller; the strength of ionization is not among them. Image-force lowering of the barrier by 0.26 eV, for an oxide field of 1 MV/cm and relative permittivity 2.2, raises the relevant population by a factor 2.3. Operation at 400 K, with band and couplings fixed, multiplies it by 0.44; a dwell of 20 ps multiplies it by 1.5. Ionization creates 0.006 secondary electrons per injected electron in this model, about 600 per cm of path. That is well below real silicon: 0.3 MV/cm is near its bulk breakdown field, and the measured electron ionization coefficient there, about \(10^4\) per cm, would give roughly 0.1 over the same 100 nm. The tail is very sensitive to this. With the same rate law, a tenfold \(C\) gives about 3,100 per cm and multiplies the population above 3.1 eV by 0.15; reaching \(10^4\) per cm needs about 120 times \(C\) and lowers that population more than a thousandfold. Raising \(C\) is not the only way to reach the measured coefficient: the parabolic \(0.26\,m_0\) at unchanged \(C\) gives about 9,000 per cm with a larger tail, so the measured value alone does not fix the direction of the correction. An injection current into the oxide would further require the electrons' directions and the transmission of the interface. The statistical errors quoted above concern only the sampling of this model. For the weighted run at 3.1 eV the error is 2.8 %, far smaller than the factors on the tail listed above.

## Computed values

```
field 0.30 MV/cm, mass 0.6 m0, dwell 1.0 ps, 300 K
phonon energy 60 meV, ionization gap 1.1 eV
couplings at 1 eV: phonon 8.0e+13, elastic 2.0e+13 1/s
ionization rate 1 eV above gap: 2.0e+11 1/s
acceleration a = 0.01149 sqrt(eV)/fs
event rate G = 2.488e+14 1/s, G*tau = 248.8 events
reference mean energy 0.4802 eV, drift velocity 1.034e+07 cm/s
energy balance, gain/loss = 1.000008
largest relative grid difference 7.58e-03
target weight W at 3.1 eV: 5.454e-04
log fall 2 to 3.1 eV: guide 3.388, reference 3.346
roulette w=0.3, W=1: mean 0.3010, variance 0.2104
roulette variance formula 0.2100
weighted: 6704 histories, 8832986 events
unweighted: 35505 histories, 8865290 events
CPU per event: weighted 273 ns, unweighted 162 ns
total population: weighted 0.9967 +- 0.0159, unweighted 1.0037 +- 0.0053
P(E>0.5 eV): reference 3.6896e-01
  weighted 3.7269e-01 +- 7.2e-03, unweighted 3.7096e-01 +- 2.5e-03
  gain at equal events 0.11 +- 0.01, by CPU time 0.07
P(E>1.0 eV): reference 1.0894e-01
  weighted 1.1110e-01 +- 2.5e-03, unweighted 1.0888e-01 +- 1.0e-03
  gain at equal events 0.17 +- 0.01, by CPU time 0.10
P(E>2.0 eV): reference 7.6785e-03
  weighted 7.9189e-03 +- 2.0e-04, unweighted 7.5479e-03 +- 1.9e-04
  gain at equal events 0.91 +- 0.07, by CPU time 0.54
P(E>3.1 eV): reference 2.7058e-04
  weighted 2.7842e-04 +- 7.8e-06, unweighted 2.8416e-04 +- 2.7e-05
  gain at equal events 12.10 +- 2.04, by CPU time 7.18
P(E>4.0 eV): reference 1.1202e-05
  weighted 1.1827e-05 +- 3.7e-07, unweighted 9.7363e-06 +- 4.3e-06
  gain at equal events 138.52 +- 98.42, by CPU time 82.23
histories reaching 3.1 eV: weighted 2408, unweighted 250
relative error at 3.1 eV: weighted 2.8 %, unweighted 9.5 %
poor guide sqrt(W): P(E>3.1 eV) = 2.9466e-04 +- 2.1e-05, gain 10.96
faulty roulette: total population 0.3989 +- 0.0071 (should be 1)
left-out effects, factor on P(E>3.1 eV):
  image lowering 0.256 eV at 1 MV/cm, eps 2.2: 2.304
  lattice and injection at 400 K: 0.436
  non-parabolic velocity (0.32 m0, 0.5 1/eV), same rates: 3.812e-03
  field 10 % higher: 3.111
  dwell time 20 ps: 1.526
secondary electrons per injected electron: 0.0064
mean potential drop in one dwell: 3.101 V
share of 3.1 eV tail with drop below 5 V: 0.120
```
